**Oxygen-vacancy fraction for doping a 2D channel from 2 nm Al₂O₃**

The program evaluates f = n/(q t N_O), where f is the vacant fraction of oxygen sites, n the channel electron density, q the electrons given per vacancy, t the film thickness and N_O the oxygen-site density obtained from the mass density. For n = 1×10¹³ cm⁻², q = 2 and t = 2 nm it finds f = 4.7×10⁻⁴. It asserts that a random-vacancy count in a corundum slab, built from lattice constants, returns the intended electron density and its statistical spread. It also asserts the channel Fermi level against quadrature, and the tunnelling decay against a direct integration of the wave equation. Incomplete donation is treated by solving Poisson's equation with thermally occupied vacancy levels, and a separate charge-sheet iteration must recover the same electron density. The output shows that the simple count holds for vacancy levels of about 0.6 eV or more above the channel band edge. Below about 0.35 eV, more than one site per thousand is needed. These two energies belong to the rough material parameters chosen, to evenly spread vacancy charge, to two electrons that leave each vacancy independently from the same level, and to a film without a nearby gate. Discrete charges at random places can move the second energy by about a tenth of an eV.

## Check in Python

```python
"""Oxygen-vacancy fraction in a thin Al2O3 film that dopes a 2D channel.

Result under test: f = n / (q t N_O), with N_O = 3 rho N_A / M.
n: electrons per area in the channel; q: electrons given per vacancy;
t: film thickness; N_O: oxygen sites per volume; rho: mass density;
M: molar mass of Al2O3; f: vacant fraction of all oxygen sites.
The program also finds how f changes when donation is incomplete.
Internal units: nm, eV, V; 1 nm^-2 = 1e14 cm^-2; 1 V/nm = 10 MV/cm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

# Inputs: target, film and rough typical material values
n_target = 0.1             # nm^-2
thickness = 2.0            # nm
per_vacancy = 2
rho_film = 3.0             # g/cm3, amorphous film, rough
rho_crystal = 3.98         # g/cm3, corundum, rough
molar_mass = 2 * 26.982 + 3 * 15.999   # g/mol
eps_oxide = 8.0
spacing = 0.5              # nm, channel charge plane to oxide
eps_spacing = 4.0
mass_channel = 0.5         # electron masses
temperature = 300.0        # K
offset = 3.0               # eV, oxide band edge above channel band edge
mass_tunnel = 0.3          # electron masses
breakdown = 8.0            # MV/cm
attempt_rate = 1e13        # 1/s
limit = 1e-3               # one site per thousand

kT = sc.k * temperature / sc.e
e_over_eps0 = sc.e / sc.epsilon_0 * 1e9      # V nm
dos = 4 * mass_channel * sc.m_e / (2 * np.pi * sc.hbar**2) * sc.e * 1e-18


def oxygen_density(rho):
    """Oxygen sites per nm^3 for a mass density in g/cm3."""
    return 3 * rho * sc.N_A / molar_mass * 1e-21


def vacancy_fraction(n, t, rho, q=per_vacancy):
    return n / (q * t * oxygen_density(rho))


def fermi_level(n):
    """Channel Fermi level above its band edge, eV."""
    return kT * np.log(np.expm1(n / (dos * kT)))


# Atom count: random vacancies in a corundum slab two cells thick.
# A hexagonal cell holds 12 Al and 18 O; surplus = 3 N_Al - 2 N_O.
a_cell, c_cell = 0.476, 1.299                # nm, rough lattice constants
cells_in_plane = 45 * 45
slab_area = cells_in_plane * np.sqrt(3) / 2 * a_cell**2
f_slab = vacancy_fraction(n_target, 2 * c_cell, rho_crystal)
rng = np.random.default_rng(7)
n_al = 2 * cells_in_plane * 12
n_o_sites = 2 * cells_in_plane * 18
surplus = []
for _ in range(1000):
    occupied = np.count_nonzero(rng.random(n_o_sites) >= f_slab)
    surplus.append(3 * n_al - 2 * occupied)
surplus = np.array(surplus)
n_counted = surplus.mean() / slab_area
spread_counted = surplus.std() / surplus.mean()
spread_formula = 1 / np.sqrt(n_target * slab_area / per_vacancy)
assert abs(n_counted / n_target - 1) < 0.03      # sampling error 0.7 %
assert abs(spread_counted / spread_formula - 1) < 0.10  # sampling 2.2 %

# Ideal estimate and its margins
n_oxygen = oxygen_density(rho_film)
f_ideal = vacancy_fraction(n_target, thickness, rho_film)
f_crystal = vacancy_fraction(n_target, thickness, rho_crystal)
f_single = vacancy_fraction(n_target, thickness, rho_film, q=1)
areal_vacancies = n_target / per_vacancy
volume_vacancies = areal_vacancies / thickness
efficiency_min = f_ideal / limit
depth_min = thickness * f_ideal / limit
rho_min = rho_film * f_ideal / limit
assert f_ideal < limit and f_crystal < limit

# Channel filling: Fermi level against quadrature of the occupation
mu = fermi_level(n_target)
n_quad = quad(lambda e: dos * expit((mu - e) / kT), 0, mu + 40 * kT)[0]
assert abs(n_quad / n_target - 1) < 1e-6

# Electrostatics for evenly spread charge
field = e_over_eps0 * n_target / eps_oxide       # V/nm
drop_oxide = field * thickness / 2
drop_spacing = e_over_eps0 * n_target * spacing / eps_spacing


def integrate_film(density, level):
    """Electron energy shift U and its slope at the outer film surface."""
    def rhs(z, y):
        given = 2 * expit((level + y[0] - mu) / kT)
        return [y[1], e_over_eps0 / eps_oxide * density * given]
    sol = solve_ivp(rhs, (0, thickness), [-drop_spacing, -field],
                    rtol=1e-8, atol=1e-10)
    return sol.y[0, -1], sol.y[1, -1]


def needed_density(level):
    """Vacancies per nm^3 that put n_target in the channel."""
    log_ratio = brentq(
        lambda s: integrate_film(volume_vacancies * np.exp(s), level)[1],
        np.log(0.99), np.log(100.0), xtol=1e-8)
    return volume_vacancies * np.exp(log_ratio)


# High level: full donation and the parabolic potential must come back
density_high = needed_density(1.5)
u_outer = integrate_film(density_high, 1.5)[0]
assert abs(density_high / n_oxygen / f_ideal - 1) < 1e-4
assert abs(-u_outer / (drop_oxide + drop_spacing) - 1) < 1e-4

# Forward problem by charge sheets: given vacancies, find the electrons
level_test = 0.4
density_test = needed_density(level_test)
slices = 300
z_mid = (np.arange(slices) + 0.5) * thickness / slices
kernel = e_over_eps0 * (np.minimum.outer(z_mid, z_mid) / eps_oxide
                        + spacing / eps_spacing)
sheets = np.full(slices, 0.05 / slices)
for _ in range(3000):
    shift = -kernel @ sheets
    given = 2 * expit((level_test + shift - fermi_level(sheets.sum())) / kT)
    new_sheets = density_test * thickness / slices * given
    change = np.max(np.abs(new_sheets - sheets)) * slices
    sheets = sheets + 0.03 * (new_sheets - sheets)
n_forward = sheets.sum()
assert change < 1e-6
assert abs(n_forward / n_target - 1) < 1e-3

# Fraction needed against vacancy level, and the level where it hits 1e-3
levels = [0.3, 0.4, 0.5, 0.6, 0.7]
fractions = [needed_density(level) / n_oxygen for level in levels]
assert all(x > y for x, y in zip(fractions, fractions[1:]))
level_limit = brentq(lambda e: needed_density(e) / n_oxygen - limit,
                     0.3, 0.7, xtol=1e-5)

# Tunnelling from the far side, for the highest level of the scan
barrier = offset - levels[-1]
wave_unit = 2 * mass_tunnel * sc.m_e * sc.e / sc.hbar**2 * 1e-18
kappa = np.sqrt(wave_unit * barrier)             # 1/nm


def transmission(width):
    """Square-barrier transmission by integrating the wave equation."""
    k = np.sqrt(wave_unit * levels[-1])
    sol = solve_ivp(lambda x, y: [y[1], kappa**2 * y[0]], (width, 0),
                    np.array([1, 1j * k], dtype=complex),
                    rtol=1e-9, atol=1e-12)
    psi, slope = sol.y[:, -1]
    return 1 / abs((psi + slope / (1j * k)) / 2)**2


decay_numeric = transmission(2.0) / transmission(1.0)
assert abs(decay_numeric / np.exp(-2 * kappa) - 1) < 0.01
path = thickness + spacing
escape_time = np.exp(2 * kappa * path) / attempt_rate

# Graininess of the charge
lateral = 1 / np.sqrt(areal_vacancies)
neighbour = 2 * e_over_eps0 / (4 * np.pi * eps_oxide * lateral)
device_side = 20.0                               # nm
device_vacancies = areal_vacancies * device_side**2

print(f"Target electron density: {n_target*1e14:.1e} cm^-2")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Electrons per vacancy: {per_vacancy}")
print(f"Film mass density (rough): {rho_film:.2f} g/cm3")
print(f"Molar mass of Al2O3: {molar_mass:.2f} g/mol")
print(f"Oxygen sites, film: {n_oxygen*1e21:.2e} cm^-3")
print(f"Vacancies per area: {areal_vacancies*1e14:.1e} cm^-2")
print(f"Vacancies per volume: {volume_vacancies*1e21:.2e} cm^-3")
print(f"Vacancy fraction, ideal: {f_ideal:.2e}")
print(f"One vacancy per this many oxygen sites: {1/f_ideal:.0f}")
print(f"Crystal mass density (rough): {rho_crystal:.2f} g/cm3")
print(f"Fraction at crystal density: {f_crystal:.2e}")
print(f"Fraction with one electron per vacancy: {f_single:.2e}")
print(f"Lowest transfer efficiency for f < 1e-3: {efficiency_min:.2f}")
print(f"Smallest donating depth for f < 1e-3: {depth_min:.2f} nm")
print(f"Lowest mass density for f < 1e-3: {rho_min:.2f} g/cm3")
print(f"Slab count, electron density: {n_counted*1e14:.2e} cm^-2")
print(f"Slab count, relative spread: {spread_counted:.3f}")
print(f"Slab formula, relative spread: {spread_formula:.3f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Channel mass (rough): {mass_channel:.2f} electron masses")
print(f"Channel density of states: {dos*1e14:.2e} eV^-1 cm^-2")
print(f"Channel Fermi level above band edge: {mu:.3f} eV")
print(f"Oxide permittivity (rough): {eps_oxide:.1f}")
print(f"Interface field in oxide: {field*10:.2f} MV/cm")
print(f"Breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"Field over breakdown field: {field*10/breakdown:.2f}")
print(f"Potential drop in oxide: {drop_oxide:.3f} V")
print(f"Charge-plane spacing (rough): {spacing:.1f} nm")
print(f"Permittivity of spacing (rough): {eps_spacing:.1f}")
print(f"Potential drop across spacing: {drop_spacing:.3f} V")
print(f"Sum of the two drops: {drop_oxide+drop_spacing:.3f} V")
for level, fraction in zip(levels, fractions):
    print(f"Fraction needed, level {level:.1f} eV: {fraction:.2e}")
print(f"Level at which f = 1e-3: {level_limit:.3f} eV")
print(f"Sheet check at {level_test:.1f} eV: {n_forward*1e14:.3e} cm^-2")
print(f"Side of square area per vacancy: {lateral:.2f} nm")
print(f"Coulomb energy of 2+ charge at that distance: {neighbour:.3f} eV")
print(f"Vacancies over {device_side:.0f} nm square: {device_vacancies:.0f}")
print(f"Relative fluctuation there: {1/np.sqrt(device_vacancies):.2f}")
print(f"Band offset (rough): {offset:.1f} eV")
print(f"Tunnel barrier at level {levels[-1]:.1f} eV: {barrier:.1f} eV")
print(f"Tunnelling mass (rough): {mass_tunnel:.1f} electron masses")
print(f"Decay constant kappa: {kappa:.2f} nm^-1")
print(f"Longest tunnelling path: {path:.1f} nm")
print(f"Attempt rate (round): {attempt_rate:.0e} s^-1")
print(f"Escape time for this mass and a flat barrier: {escape_time:.0e} s")
print("all assertions hold")
```

Running it gives:

```
Target electron density: 1.0e+13 cm^-2
Film thickness: 2.0 nm
Electrons per vacancy: 2
Film mass density (rough): 3.00 g/cm3
Molar mass of Al2O3: 101.96 g/mol
Oxygen sites, film: 5.32e+22 cm^-3
Vacancies per area: 5.0e+12 cm^-2
Vacancies per volume: 2.50e+19 cm^-3
Vacancy fraction, ideal: 4.70e-04
One vacancy per this many oxygen sites: 2126
Crystal mass density (rough): 3.98 g/cm3
Fraction at crystal density: 3.55e-04
Fraction with one electron per vacancy: 9.41e-04
Lowest transfer efficiency for f < 1e-3: 0.47
Smallest donating depth for f < 1e-3: 0.94 nm
Lowest mass density for f < 1e-3: 1.41 g/cm3
Slab count, electron density: 1.01e+13 cm^-2
Slab count, relative spread: 0.228
Slab formula, relative spread: 0.224
Temperature: 300 K; kT: 0.0259 eV
Channel mass (rough): 0.50 electron masses
Channel density of states: 4.18e+14 eV^-1 cm^-2
Channel Fermi level above band edge: 0.011 eV
Oxide permittivity (rough): 8.0
Interface field in oxide: 2.26 MV/cm
Breakdown field (rough): 8.0 MV/cm
Field over breakdown field: 0.28
Potential drop in oxide: 0.226 V
Charge-plane spacing (rough): 0.5 nm
Permittivity of spacing (rough): 4.0
Potential drop across spacing: 0.226 V
Sum of the two drops: 0.452 V
Fraction needed, level 0.3 eV: 1.69e-03
Fraction needed, level 0.4 eV: 7.00e-04
Fraction needed, level 0.5 eV: 4.96e-04
Fraction needed, level 0.6 eV: 4.71e-04
Fraction needed, level 0.7 eV: 4.70e-04
Level at which f = 1e-3: 0.348 eV
Sheet check at 0.4 eV: 1.000e+13 cm^-2
Side of square area per vacancy: 4.47 nm
Coulomb energy of 2+ charge at that distance: 0.080 eV
Vacancies over 20 nm square: 20
Relative fluctuation there: 0.22
Band offset (rough): 3.0 eV
Tunnel barrier at level 0.7 eV: 2.3 eV
Tunnelling mass (rough): 0.3 electron masses
Decay constant kappa: 4.26 nm^-1
Longest tunnelling path: 2.5 nm
Attempt rate (round): 1e+13 s^-1
Escape time for this mass and a flat barrier: 2e-04 s
all assertions hold
```
